# Mirror Symmetry and s-p Conversion in Uniaxial Films: verification in Python

```python
"""
Result under test: a uniaxial film (permittivity eps_o*I + (eps_e-eps_o) c c^T,
no magneto-optic terms, no optical activity) on an isotropic substrate has no
s-p conversion if its optic axis c lies in the incidence plane xz or along y.
Mirror law: J(Mc) = sigma J(c) sigma, M = diag(1,-1,1), sigma = diag(1,-1).
Overlap law: r_sp = i k0 (eps_e-eps_o) c_y/(2 cos th)
                    * integral over film of u (c_x E_x + c_z E_z) dz,
u = scalar s-wave solution for eps_yy, unit incident amplitude.
Conventions: exp(-i w t), z into the film, kappa = sin(th), lengths in nm,
H multiplied by the vacuum impedance. Jones index 0 = p, 1 = s;
J[1,0] = r_sp = s wave out for p wave in. Reflected p has H_y = +1.
"""
import numpy as np
import sympy as sp
from scipy.linalg import expm

wavelength = 633.0
k0 = 2*np.pi/wavelength
n_o, n_e, n_sub = 2.58, 2.87, 1.46      # rough rutile and silica indices
eps_o, eps_e = n_o**2, n_e**2
d_eps = eps_e - eps_o
thick = 100.0
theta = np.radians(60.0)
deg = np.pi/180
I3 = np.eye(3)
M = np.diag([1.0, -1.0, 1.0])
sigma = np.diag([1.0, -1.0])


def permittivity(c, eo=eps_o, ee=eps_e, gyr=(0, 0, 0)):
    gx, gy, gz = gyr
    anti = 1j*np.array([[0, gz, -gy], [-gz, 0, gx], [gy, -gx, 0]])
    return eo*I3 + (ee - eo)*np.outer(c, c) + anti


def generator(eps, kap, chi=0.0):
    """psi=(Ex,Ey,Hx,Hy), psi' = i k0 Delta psi; also normal fields N psi.
    Material law: D = eps E + i chi H, B = H - i chi E."""
    C = np.block([[eps, 1j*chi*I3], [-1j*chi*I3, I3]])
    t, n = [0, 1, 3, 4], [2, 5]
    K = np.array([[0, 0, 0, -kap], [0, kap, 0, 0]])
    N = np.linalg.solve(C[np.ix_(n, n)], K - C[np.ix_(n, t)])
    G = C[np.ix_(t, t)] + C[np.ix_(t, n)] @ N
    Delta = np.array([G[3] + kap*N[0], -G[2], -G[1] + kap*N[1], G[0]])
    return Delta, N


def scatter(layers, th=theta):
    """layers: list of (eps, thickness, chi) from air to substrate."""
    S, C = np.sin(th), np.cos(th)
    q = np.sqrt(n_sub**2 - S**2)
    inc = np.array([[C, 0], [0, 1], [0, -C], [1, 0]], complex)
    ref = np.array([[-C, 0], [0, 1], [0, C], [1, 0]], complex)
    sub = np.array([[q/n_sub, 0], [0, 1], [0, -q], [n_sub, 0]], complex)
    P = np.eye(4, dtype=complex)
    for eps, d, chi in layers:
        P = expm(1j*k0*d*generator(eps, S, chi)[0]) @ P
    A = np.hstack([P @ ref, -sub])
    sol = np.linalg.solve(A, -P @ inc)
    r, t = sol[:2], sol[2:]
    smin = np.linalg.svd(A, compute_uv=False)[-1]
    return r, t, inc + ref @ r, smin


def jones(c, th=theta, d=thick, chi=0.0, **kw):
    return scatter([(permittivity(c, **kw), d, chi)], th)[0]


def airy(r01, r12, beta):
    f = np.exp(2j*beta)
    return (r01 + r12*f)/(1 + r01*r12*f)


def airy_s(eyy, th=theta, d=thick):
    S, q0 = np.sin(th), np.cos(th)
    q1, q2 = np.sqrt(eyy - S**2 + 0j), np.sqrt(n_sub**2 - S**2)
    return airy((q0-q1)/(q0+q1), (q1-q2)/(q1+q2), k0*d*q1)


def airy_p(exx, exz, ezz, th=theta, d=thick):
    S, Z0 = np.sin(th), np.cos(th)
    a, b = exx - exz**2/ezz + 0j, 1 - S**2/ezz + 0j
    Z1, Z2 = np.sqrt(b/a), np.sqrt(n_sub**2 - S**2)/n_sub**2
    return airy((Z0-Z1)/(Z0+Z1), (Z1-Z2)/(Z1+Z2), k0*d*np.sqrt(a*b))


nodes, weights = np.polynomial.legendre.leggauss(30)
zq, wq = thick*(nodes + 1)/2, thick*weights/2


def u_field(eyy):
    """Scalar s-wave field at the quadrature points."""
    r = airy_s(eyy)
    k1 = k0*np.sqrt(eyy - np.sin(theta)**2 + 0j)
    du = 1j*k0*np.cos(theta)*(1 - r)
    return (1 + r)*np.cos(k1*zq) + du/k1*np.sin(k1*zq)


def ex_field(exx, ezz):
    """E_x of the decoupled p wave, principal axes along x and z."""
    r = airy_p(exx, 0, ezz)
    b = 1 - np.sin(theta)**2/ezz
    g = k0*np.sqrt(exx*b)
    return (np.cos(theta)*(1 - r)*np.cos(g*zq)
            + 1j*k0*b*(1 + r)/g*np.sin(g*zq))


def axis(phi, tilt=0.0):
    return np.array([np.cos(tilt)*np.cos(phi), np.cos(tilt)*np.sin(phi),
                     np.sin(tilt)])


# Mirror behaviour of the curl, on fields without any symmetry
x, y, z = sp.symbols('x y z', real=True)
Ms = sp.diag(1, -1, 1)


def curl(F):
    return sp.Matrix([sp.diff(F[2], y) - sp.diff(F[1], z),
                      sp.diff(F[0], z) - sp.diff(F[2], x),
                      sp.diff(F[1], x) - sp.diff(F[0], y)])


F = sp.Matrix([z*sp.sin(x + 2*y), x*y**2 + sp.exp(y*z), z*y*sp.cos(y - x)])
gap = curl(Ms*F.subs(y, -y)) + Ms*curl(F).subs(y, -y)
assert sp.simplify(gap) == sp.zeros(3, 1)

# Which axes leave the tensor unchanged
cx, cy, cz, De, eo_s = sp.symbols('c_x c_y c_z De eo', real=True)
cv = sp.Matrix([cx, cy, cz])
tensor = eo_s*sp.eye(3) + De*cv*cv.T
change = (tensor - Ms*tensor*Ms).applyfunc(sp.expand)
found = {sp.factor(e) for e in change if e != 0}
assert found == {2*De*cx*cy, 2*De*cy*cz}

# Mirror law for general axes, with and without absorption
rng = np.random.default_rng(4)
mirror_err, energy_err, overlap_err, smallest_conv = 0, 0, 0, 1
for trial in range(12):
    c = rng.normal(size=3)
    c /= np.linalg.norm(c)
    th = rng.uniform(0.1, 1.4)
    for ee in (eps_e, eps_e + 0.4j):
        gap = jones(M @ c, th, ee=ee) - sigma @ jones(c, th, ee=ee) @ sigma
        mirror_err = max(mirror_err, abs(gap).max())
    r, t, psi0, _ = scatter([(permittivity(c), thick, 0)], th)
    qr = np.sqrt(n_sub**2 - np.sin(th)**2)/np.cos(th)
    total = (abs(r)**2).sum(0) + qr*(abs(t)**2).sum(0)
    energy_err = max(energy_err, abs(total - 1).max())
    # exact overlap law, at the example's angle
    r, t, psi0, _ = scatter([(permittivity(c), thick, 0)])
    Delta, N = generator(permittivity(c), np.sin(theta))
    psi = np.array([expm(1j*k0*zz*Delta) @ psi0[:, 0] for zz in zq])
    drive = c[0]*psi[:, 0] + c[2]*(psi @ N[0])
    u = u_field(eps_o + d_eps*c[1]**2)
    r_law = 1j*k0*d_eps*c[1]/(2*np.cos(theta))*np.sum(wq*u*drive)
    overlap_err = max(overlap_err, abs(r_law - r[1, 0]))
    smallest_conv = min(smallest_conv, abs(r[1, 0]))
assert mirror_err < 1e-11 and energy_err < 1e-11 and overlap_err < 1e-10
assert smallest_conv > 1e-6

# Uniqueness: no outgoing wave without an incident one
smin = min(scatter([(permittivity(axis(0.6, 0.4)), thick, 0)], a*deg)[3]
           for a in range(0, 86, 5))
assert smin > 1e-3

# Aligned axes: no conversion; diagonal terms equal the Airy formulas
aligned_err, airy_err = 0, 0
for ee in (eps_e, eps_e + 0.4j):
    for th in (0.2, theta, 1.4):
        for d in (40.0, 100.0, 370.0):
            cases = [axis(0, b) for b in (0, 0.3, 1.0, np.pi/2, 2.2)]
            for c in cases + [np.array([0., 1., 0.])]:
                e = permittivity(c, ee=ee)
                r, t = scatter([(e, d, 0)], th)[:2]
                off = [r[0, 1], r[1, 0], t[0, 1], t[1, 0]]
                aligned_err = max(aligned_err, np.abs(off).max())
                rp = airy_p(e[0, 0], e[0, 2], e[2, 2], th, d)
                rs = airy_s(e[1, 1], th, d)
                airy_err = max(airy_err, abs(r[0, 0]-rp), abs(r[1, 1]-rs))
assert aligned_err < 1e-11 and airy_err < 1e-10

# Slope of conversion with azimuth, from closed decoupled fields
pref = 1j*k0*d_eps/(2*np.cos(theta))
overlap0 = np.sum(wq*u_field(eps_o)*ex_field(eps_e, eps_o))
slope0 = pref*overlap0
slope90 = -pref*np.sum(wq*u_field(eps_e)*ex_field(eps_o, eps_o))
h = 1e-4
for phi, s in ((0, slope0), (np.pi/2, slope90)):
    fd = (jones(axis(phi + h)) - jones(axis(phi - h)))[1, 0]/(2*h)
    assert abs(fd - s) < 1e-5*abs(s)

# Azimuth 90 deg with a tilted axis is not a symmetric case
r_tilt30 = jones(axis(np.pi/2, 30*deg))[1, 0]
r_tilt1 = jones(axis(np.pi/2, 1*deg))[1, 0]
assert abs(r_tilt30) > 1e-3

# Optical activity and magnetization: transformation and broken symmetry
c = axis(0.7, 0.4)
gap = jones(M @ c, chi=-0.05) - sigma @ jones(c, chi=0.05) @ sigma
assert abs(gap).max() < 1e-11
g = np.array([0.03, 0.02, 0.05])
gap = jones(M @ c, gyr=-M @ g) - sigma @ jones(c, gyr=g) @ sigma
assert abs(gap).max() < 1e-11
assert abs(jones(axis(0), chi=0.05)[1, 0]) > 1e-4
assert abs(jones(axis(0), gyr=(0, 0, 0.05))[1, 0]) > 1e-4
assert abs(jones(axis(0), gyr=(0.05, 0, 0))[1, 0]) > 1e-5
assert abs(jones(axis(0), gyr=(0, 0.05, 0))[1, 0]) < 1e-11

# Accidental zero: both principal waves see half-wave layers
r_acc, t_acc = scatter([(permittivity(axis(np.pi/4), 4.0, 9.0),
                         wavelength/2, 0)], 0.0)[:2]
assert abs(r_acc[1, 0]) < 1e-11 and abs(t_acc[1, 0]) > 0.5
assert abs(t_acc[0, 0]) < 1e-11

# Sizes of neglected effects
act_rate = 20*deg*1e-6                 # rad/nm, rough quartz-like activity
far_rate = 50e-9                       # rad/nm, assumed Faraday rate in a field
chi_q, g_f = act_rate/k0, 2*n_o*far_rate/k0
for kw_eps, chi, rate in ((eps_o*I3, chi_q, act_rate),
                          (permittivity(axis(0), ee=eps_o, gyr=(0, 0, g_f)),
                           0, far_rate)):
    ev = np.sort(np.linalg.eigvals(generator(kw_eps, 0, chi)[0]).real)
    assert abs(k0*(ev[3] - ev[2])/2 - rate) < 1e-3*rate
R_act = abs(jones(axis(0), chi=chi_q)[1, 0])**2
R_far = abs(jones(axis(0), gyr=(0, 0, g_f))[1, 0])**2

spread = 2*deg
hx, hw = np.polynomial.hermite_e.hermegauss(11)
R_mosaic = sum(w*abs(jones(axis(spread*v))[1, 0])**2
               for v, w in zip(hx, hw))/hw.sum()
assert abs(R_mosaic/(abs(slope0)*spread)**2 - 1) < 0.03


def skew_cross(delta):
    """Lab y amplitude for lab-p input, ray leaving the plane by delta."""
    S, C = np.sin(theta), np.cos(theta)
    k = np.array([S*np.cos(delta), np.sin(delta), C*np.cos(delta)])
    psi, th = np.arctan2(k[1], k[0]), np.arccos(k[2])
    cp, s_p = np.cos(psi), np.sin(psi)
    s_hat = np.array([-s_p, cp, 0])
    p_in = np.array([np.cos(th)*cp, np.cos(th)*s_p, -np.sin(th)])
    p_out = np.array([-np.cos(th)*cp, -np.cos(th)*s_p, -np.sin(th)])
    e_in = np.array([C, 0, -S])
    out = jones(axis(-psi), th) @ np.array([e_in @ p_in, e_in @ s_hat])
    return (out[0]*p_out + out[1]*s_hat)[1]


cone = 0.5*deg
assert abs(skew_cross(cone) + skew_cross(-cone)) < 1e-11
R_skew = abs(skew_cross(cone))**2

J0, J90 = jones(axis(0)), jones(axis(np.pi/2))
R0 = np.abs(np.diag(J0))**2
S, C = np.sin(theta), np.cos(theta)
q2 = np.sqrt(n_sub**2 - S**2)
R_back = np.array([((C - q2/n_sub**2)/(C + q2/n_sub**2))**2,
                   ((C - q2)/(C + q2))**2])
R_with_back = R0 + (1 - R0)**2*R_back/(1 - R0*R_back)
eps_rough = (1 + (2*eps_o + eps_e)/3)/2
J_rough = scatter([(eps_rough*I3, 2.0, 0),
                   (permittivity(axis(0)), thick, 0)])[0]
assert abs(J_rough[1, 0]) < 1e-11
R_rough = np.abs(np.diag(J_rough))**2
scan = np.arange(0, 90.01, 0.5)
conv = np.array([abs(jones(axis(a*deg))[1, 0])**2 for a in scan])
best = conv.argmax()


def cf(v):
    return f"{v.real:+.5f} {v.imag:+.5f}i"


print(f"wavelength {wavelength:.0f} nm, thickness {thick:.0f} nm, "
      f"incidence {theta/deg:.0f} deg")
print(f"rough indices: n_o {n_o}, n_e {n_e}, substrate {n_sub}")
print(f"eps_o {eps_o:.4f}, eps_e {eps_e:.4f}, difference {d_eps:.4f}")
print(f"k0 {k0:.6f} 1/nm, k0*d {k0*thick:.4f}")
print(f"largest error of mirror law, general axes: {mirror_err:.1e}")
print(f"largest error of overlap law, general axes: {overlap_err:.1e}")
print(f"largest energy-balance error: {energy_err:.1e}")
print(f"largest conversion amplitude, aligned axes: {aligned_err:.1e}")
print(f"largest Airy-formula error, aligned axes: {airy_err:.1e}")
print(f"smallest singular value, outgoing problem: {smin:.3f}")
print("axis along x: r_pp", cf(J0[0, 0]), " r_ss", cf(J0[1, 1]))
print(f"axis along x: R_pp {R0[0]:.5f}, R_ss {R0[1]:.5f}")
print("axis along y: r_pp", cf(J90[0, 0]), " r_ss", cf(J90[1, 1]))
print(f"axis along y: R_pp {abs(J90[0,0])**2:.5f}, "
      f"R_ss {abs(J90[1,1])**2:.5f}")
print("overlap integral of u*E_x, axis along x:",
      f"{overlap0.real:+.4f} {overlap0.imag:+.4f}i nm")
print("slope of r_sp at azimuth 0:", cf(slope0), "per rad")
print(f"its modulus: {abs(slope0):.5f} per rad, "
      f"{abs(slope0)*deg:.3e} per deg")
print("slope of r_sp at azimuth 90 deg:", cf(slope90), "per rad")
for a in (-45, -10, -1, 1, 10, 45):
    v = jones(axis(a*deg))[1, 0]
    print(f"azimuth {a:+d} deg: r_sp {cf(v)}, R_sp {abs(v)**2:.3e}")
print(f"largest R_sp in 0-90 deg scan: {conv[best]:.3e} "
      f"at {scan[best]:.1f} deg")
print(f"azimuth 90 deg, tilt 30 deg from surface: "
      f"R_sp {abs(r_tilt30)**2:.3e}")
print(f"azimuth 90 deg, tilt 1 deg from surface: R_sp {abs(r_tilt1)**2:.3e}")
print("accidental case: indices 2 and 3, half-wavelength thick, 45 deg axis")
print(f"  normal incidence: |r_sp| {abs(r_acc[1,0]):.1e}, "
      f"|t_sp| {abs(t_acc[1,0]):.4f}, |t_pp| {abs(t_acc[0,0]):.1e}")
print("neglected effects, nominal axis along x:")
print(f"  grain azimuth spread {spread/deg:.0f} deg rms, intensities added: "
      f"R_sp {R_mosaic:.3e}")
print(f"  ray {cone/deg:.1f} deg out of plane, lab crossed signal: "
      f"{R_skew:.3e}")
print(f"  assumed Faraday rate {far_rate*1e9:.0f} rad/m, field along z: "
      f"g {g_f:.2e}, R_sp {R_far:.2e}")
print(f"  quartz-like activity {act_rate/deg*1e6:.0f} deg/mm (not rutile): "
      f"chi {chi_q:.2e}, R_sp {R_act:.2e}")
print(f"  2 nm half-void layer added on top of film: R_pp {R_rough[0]:.5f}, "
      f"R_ss {R_rough[1]:.5f}, |r_sp| {abs(J_rough[1,0]):.1e}")
print(f"  with incoherent back-face light: R_pp {R_with_back[0]:.5f}, "
      f"R_ss {R_with_back[1]:.5f}")
print("all assertions hold")
```

Running it gives:

```
wavelength 633 nm, thickness 100 nm, incidence 60 deg
rough indices: n_o 2.58, n_e 2.87, substrate 1.46
eps_o 6.6564, eps_e 8.2369, difference 1.5805
k0 0.009926 1/nm, k0*d 0.9926
largest error of mirror law, general axes: 0.0e+00
largest error of overlap law, general axes: 3.2e-16
largest energy-balance error: 7.8e-16
largest conversion amplitude, aligned axes: 0.0e+00
largest Airy-formula error, aligned axes: 1.5e-15
smallest singular value, outgoing problem: 0.450
axis along x: r_pp +0.06353 +0.20522i  r_ss -0.68180 -0.19553i
axis along x: R_pp 0.04615, R_ss 0.50309
axis along y: r_pp +0.13989 +0.19830i  r_ss -0.57883 -0.22005i
axis along y: R_pp 0.05889, R_ss 0.38347
overlap integral of u*E_x, axis along x: -1.1182 -5.6877i nm
slope of r_sp at azimuth 0: +0.08923 -0.01754i per rad
its modulus: 0.09094 per rad, 1.587e-03 per deg
slope of r_sp at azimuth 90 deg: -0.09895 +0.00541i per rad
azimuth -45 deg: r_sp -0.04694 +0.00600i, R_sp 2.240e-03
azimuth -10 deg: r_sp -0.01531 +0.00295i, R_sp 2.429e-04
azimuth -1 deg: r_sp -0.00156 +0.00031i, R_sp 2.518e-06
azimuth +1 deg: r_sp +0.00156 -0.00031i, R_sp 2.518e-06
azimuth +10 deg: r_sp +0.01531 -0.00295i, R_sp 2.429e-04
azimuth +45 deg: r_sp +0.04694 -0.00600i, R_sp 2.240e-03
largest R_sp in 0-90 deg scan: 2.244e-03 at 46.0 deg
azimuth 90 deg, tilt 30 deg from surface: R_sp 7.766e-06
azimuth 90 deg, tilt 1 deg from surface: R_sp 4.687e-09
accidental case: indices 2 and 3, half-wavelength thick, 45 deg axis
  normal incidence: |r_sp| 1.1e-16, |t_sp| 0.8130, |t_pp| 2.8e-16
neglected effects, nominal axis along x:
  grain azimuth spread 2 deg rms, intensities added: R_sp 1.003e-05
  ray 0.5 deg out of plane, lab crossed signal: 4.927e-06
  assumed Faraday rate 50 rad/m, field along z: g 2.60e-05, R_sp 2.24e-12
  quartz-like activity 20 deg/mm (not rutile): chi 3.52e-05, R_sp 1.20e-11
  2 nm half-void layer added on top of film: R_pp 0.04455, R_ss 0.49072, |r_sp| 0.0e+00
  with incoherent back-face light: R_pp 0.04833, R_ss 0.54679
all assertions hold
```
